# Energy release rate of a blade-opened bond between unlike wafers: a program that tests the result

```python
# Blade-opened bond between two unlike wafers (double cantilever beam).
# Result under test, per unit width:
#   G = 9 h^2 Bs / (2 L^4),  Bs = B1 B2/(B1 + B2),  B_i = E_i t_i^3/12
# G: energy release rate, h: blade thickness, L: crack length from blade
# contact to crack tip, E_i: Young's modulus along the strip, t_i: thickness.
# Wafer 1 is (001) silicon with the strip along <110>; wafer 2 is fused silica.
# All internal quantities are in SI units.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def series_stiffness(B1, B2):
    return B1 * B2 / (B1 + B2)


def release_rate(B1, B2, L, h):
    return 9 * h**2 * series_stiffness(B1, B2) / (2 * L**4)


def minimize_two_arms(B1, B2, L, h):
    """Minimize bending energy with only the sum of end deflections fixed."""
    powers = np.arange(2, 6)
    points, weights = leggauss(8)
    xi, weights = (points + 1) / 2, weights / 2
    curv = np.array([p * (p - 1) * xi**(p - 2) for p in powers])
    gram = (curv * weights) @ curv.T / L**3
    K = np.zeros((9, 9))
    K[:4, :4], K[4:8, 4:8] = B1 * gram, B2 * gram
    K[8, :8] = K[:8, 8] = 1.0
    rhs = np.zeros(9)
    rhs[8] = h
    sol = np.linalg.solve(K, rhs)
    a = sol[:8]
    energy = 0.5 * a @ K[:8, :8] @ a
    return energy, a[:4], a[4:], -sol[8]


def numerical_release_rate(B1, B2, L, h):
    d = 1e-4 * L
    up = minimize_two_arms(B1, B2, L + d, h)[0]
    down = minimize_two_arms(B1, B2, L - d, h)[0]
    return -(up - down) / (2 * d)


def sprung_beam_compliance(B1, B2, k, L, le=1e-4, ahead=6e-3):
    """Two separate beams, joined by interface springs ahead of the crack."""
    n, n_open = round((L + ahead) / le), round(L / le)
    bend = np.array([[12, 6, -12, 6], [6, 4, -6, 2],
                     [-12, -6, 12, -6], [6, 2, -6, 4]]) / le**3
    spring = k * le / 420 * np.array([[156, 22, 54, -13], [22, 4, 13, -3],
                                      [54, 13, 156, -22], [-13, -3, -22, 4]])
    N = 2 * (n + 1)
    K = np.zeros((2 * N, 2 * N))
    for e in range(n):
        d1 = 2 * e + np.arange(4)
        d2 = d1 + N
        K[np.ix_(d1, d1)] += B1 * bend
        K[np.ix_(d2, d2)] += B2 * bend
        if e >= n_open:
            K[np.ix_(d1, d1)] += spring
            K[np.ix_(d2, d2)] += spring
            K[np.ix_(d1, d2)] -= spring
            K[np.ix_(d2, d1)] -= spring
    f = np.zeros(2 * N)
    f[0], f[N] = 1.0, -1.0
    w = np.linalg.solve(K[:-2, :-2], f[:-2])
    return w[0] - w[N]


def shape(s):
    return np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])


def dshape(s):
    return np.array([s - 0.5, -2 * s, s + 0.5])


def element_stiffness(D, dx, dy):
    K = np.zeros((18, 18))
    pts, wts = leggauss(3)
    for s, ws in zip(pts, wts):
        for r, wr in zip(pts, wts):
            gx = np.outer(dshape(s), shape(r)).ravel() * 2 / dx
            gy = np.outer(shape(s), dshape(r)).ravel() * 2 / dy
            B = np.zeros((3, 18))
            B[0, 0::2], B[1, 1::2] = gx, gy
            B[2, 0::2], B[2, 1::2] = gy, gx
            K += ws * wr * dx * dy / 4 * B.T @ D @ B
    return K


def elastic_strip(L, D1, D2, t1, t2, dx=0.125e-3, ahead=8e-3, m=3):
    """2D elasticity, unit opposite forces on the inner faces at x = 0.
    Returns distance from tip, gap per unit force, deflection share of arm 1."""
    nx, tip = round((L + ahead) / dx), round(2 * L / dx)
    lower = np.arange((2 * nx + 1) * (2 * m + 1)).reshape(2 * nx + 1, -1)
    upper = lower + lower.size
    n_dof = 4 * lower.size
    upper[tip:, 0] = lower[tip:, -1]
    rows, cols, vals = [], [], []
    for ids, D, t in ((upper, D1, t1), (lower, D2, t2)):
        Ke = element_stiffness(D, dx, t / m)
        conn = np.stack([ids[i:i + 2 * nx - 1:2, j:j + 2 * m - 1:2].ravel()
                         for i in range(3) for j in range(3)], axis=1)
        dofs = (2 * conn[:, :, None] + np.arange(2)).reshape(-1, 18)
        rows.append(np.repeat(dofs, 18, axis=1).ravel())
        cols.append(np.tile(dofs, (1, 18)).ravel())
        vals.append(np.tile(Ke.ravel(), len(dofs)))
    rows, cols, vals = map(np.concatenate, (rows, cols, vals))
    K = coo_matrix((vals, (rows, cols)), shape=(n_dof, n_dof)).tocsr()
    fixed = [2 * lower[-1, 0], 2 * lower[-1, 0] + 1, 2 * lower[-1, -1]]
    free = np.setdiff1d(np.unique(rows), fixed)
    f = np.zeros(n_dof)
    f[2 * upper[0, 0] + 1], f[2 * lower[0, -1] + 1] = 1.0, -1.0
    u = np.zeros(n_dof)
    u[free] = spsolve(K[free][:, free].tocsc(), f[free])
    v = u[1::2]
    gap = v[upper[:tip + 1, 0]] - v[lower[:tip + 1, -1]]
    distance = L - np.arange(tip + 1) * dx / 2
    return distance, gap, v[upper[0, 0]] / gap[0]


# ---- inputs: rough typical values -------------------------------------
c11, c12, c44 = 165.7e9, 63.9e9, 79.6e9      # silicon elastic constants
E2, nu2 = 72e9, 0.17                         # fused silica
t1, t2, h, L = 525e-6, 500e-6, 100e-6, 20e-3
alpha1, alpha2, dT = 2.6e-6, 0.5e-6, 10.0
wavelength = 550e-9
G_strong = 2.0

S = np.linalg.inv(np.array([[c11, c12, c12], [c12, c11, c12],
                            [c12, c12, c11]]))
s11, s12 = S[0, 0], S[0, 1]
aniso = s11 - s12 - 0.5 / c44
E1 = 1 / (s11 - aniso / 2)                   # along <110>
E1z = 1 / s11                                # along <100>
nu1 = -(s12 + aniso / 2) * E1                # between the two in-plane <110>
B1, B2 = E1 * t1**3 / 12, E2 * t2**3 / 12
Bs = series_stiffness(B1, B2)
G = release_rate(B1, B2, L, h)
force = 3 * Bs * h / L**3
moment = force * L
share1 = B2 / (B1 + B2)

# ---- arms as beams: energy minimization against the formulas ----------
for b1, b2, length, blade in ((B1, B2, L, h), (0.3, 5.0, 0.011, 5e-5),
                              (1.7, 1.7, 0.03, 2e-4)):
    ref = numerical_release_rate(b1, b2, length, blade)
    assert abs(release_rate(b1, b2, length, blade) / ref - 1) < 1e-6
energy, a1, a2, force_num = minimize_two_arms(B1, B2, L, h)
assert abs(energy / (1.5 * Bs * h**2 / L**3) - 1) < 1e-8
assert abs(force_num / force - 1) < 1e-8
assert abs(a1.sum() / h - share1) < 1e-8
root_moments = np.array([B1 * 2 * a1[0], B2 * 2 * a2[0]]) / L**2
assert np.allclose(root_moments, np.sqrt(2 * G * Bs), rtol=1e-7)
xi = np.linspace(0, 1, 11)
opening = sum((a1 + a2)[i] * xi**(i + 2) for i in range(4))
assert np.allclose(opening, h * (3 * xi**2 - xi**3) / 2, atol=1e-8 * h)
G_equal = 3 * h**2 * E1 * t1**3 / (16 * L**4)
assert abs(numerical_release_rate(B1, B1, L, h) / G_equal - 1) < 1e-6
G_flat = 9 * h**2 * B2 / (2 * L**4)
assert abs(numerical_release_rate(1e6, B2, L, h) / G_flat - 1) < 1e-4
step = 1e-4
sens = (np.log(numerical_release_rate(B1 * (1 + step), B2, L, h))
        - np.log(numerical_release_rate(B1 * (1 - step), B2, L, h))) / (2 * step)
assert abs(sens - share1) < 1e-4

# ---- root compliance from interface springs ---------------------------
k_int = 1 / (t1 / (2 * E1z) + t2 / (2 * E2))
s_root = (4 * Bs / k_int)**0.25
C_formula = ((L + s_root)**3 + s_root**3 / 2) / (3 * Bs)
C_springs = sprung_beam_compliance(B1, B2, k_int, L)
assert abs(C_springs / C_formula - 1) < 1e-4

# ---- two-dimensional elasticity, no beam assumption -------------------
# Plane stress. With this uniform mesh and step dL, the root shift comes out
# about 5% too small and G/G_beam at 10 mm about 0.006 too high.
D1 = np.linalg.inv(np.array([[1 / E1, s12, 0], [s12, s11, 0],
                             [0, 0, 1 / c44]]))
D2 = np.linalg.inv(np.array([[1 / E2, -nu2 / E2, 0], [-nu2 / E2, 1 / E2, 0],
                             [0, 0, 2 * (1 + nu2) / E2]]))
lengths = np.array([10e-3, 20e-3, 40e-3])
dL = 0.25e-3
G_2d = []
for length in lengths:
    C_lo = elastic_strip(length - dL, D1, D2, t1, t2)[1][0]
    C_hi = elastic_strip(length + dL, D1, D2, t1, t2)[1][0]
    G_2d.append(0.5 * h**2 * (1 / C_lo - 1 / C_hi) / (2 * dL))
G_2d = np.array(G_2d)
ratio_2d = G_2d / release_rate(B1, B2, lengths, h)
shift_2d = lengths * (ratio_2d**-0.25 - 1)
exponent_2d = np.log(G_2d[2] / G_2d[1]) / np.log(2)
share_2d = elastic_strip(lengths[2], D1, D2, t1, t2)[2]
assert np.all(np.diff(np.abs(ratio_2d - 1)) < 0)
assert abs(ratio_2d[2] - 1) < 0.05
assert abs(exponent_2d + 4) < 0.1
assert np.ptp(shift_2d) < 0.15 * shift_2d.mean()
# Springs are only an estimate of the solid's root compliance.
assert abs(shift_2d[1] / s_root - 1) < 0.25
# Root rotation can change the share by a few times s_root/L.
assert abs(share_2d - share1) < 0.03

# ---- crack tip hidden from view: gap below a quarter wavelength -------
target = wavelength / 4
hidden_beam = L * brentq(lambda q: h * (3*q*q - q**3) / 2 - target, 0, 1)
distance, gap, _ = elastic_strip(L, D1, D2, t1, t2)
gap = h * gap / gap[0]
hidden_2d = np.interp(target, gap[::-1], distance[::-1])
assert 0 < hidden_2d < hidden_beam
G_read = release_rate(B1, B2, L - hidden_2d, h)

# ---- energy stored by a temperature change after bonding --------------
# Full stress in both in-plane directions: strip much wider than it is thick.
M1, M2 = c11 + c12 - 2 * c12**2 / c11, E2 / (1 - nu2)
misfit = (alpha1 - alpha2) * dT
mid = (t1 + t2) / 2
U_thermal = misfit**2 / (1 / (M1 * t1) + 1 / (M2 * t2)
                         + mid**2 / ((M1 * t1**3 + M2 * t2**3) / 12))
pts, wts = leggauss(4)
z = np.concatenate([t1 * (pts + 1) / 2, -t2 * (pts + 1) / 2])
root_w = np.sqrt(np.concatenate([M1 * t1 * wts / 2, M2 * t2 * wts / 2]))
free_strain = np.concatenate([np.full(4, misfit), np.zeros(4)])
A = root_w[:, None] * np.column_stack([np.ones(8), z / mid])
b = root_w * free_strain
fit = np.linalg.lstsq(A, b, rcond=None)[0]
assert abs(np.sum((A @ fit - b)**2) / U_thermal - 1) < 1e-8

# ---- other neglected effects and a stronger bond ----------------------
G_100 = release_rate(E1z * t1**3 / 12, B2, L, h)
G_wide = release_rate(B1 / (1 - nu1**2), B2 / (1 - nu2**2), L, h)
G_short = release_rate(B1, B2, L - 0.5e-3, h)
L_strong = (9 * h**2 * Bs / (2 * G_strong))**0.25
assert abs(numerical_release_rate(B1, B2, L_strong, h) / G_strong - 1) < 1e-6
_, b1s, b2s, _ = minimize_two_arms(B1, B2, L_strong, h)
_, b1d, _, _ = minimize_two_arms(B1, B2, L_strong * np.sqrt(2), 2 * h)
M_strong = np.sqrt(2 * G_strong * Bs)
assert abs(B2 * 2 * b2s[0] / L_strong**2 / M_strong - 1) < 1e-7
assert abs(B1 * 2 * b1d[0] / (2 * L_strong**2) / M_strong - 1) < 1e-7


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def percent(label, value):
    print(f"{label}: {100 * value:+.1f} %")


show("Silicon c11", c11 / 1e9, "GPa")
show("Silicon c12", c12 / 1e9, "GPa")
show("Silicon c44", c44 / 1e9, "GPa")
show("Silicon E along <110>", E1 / 1e9, "GPa")
show("Silicon E along <100>", E1z / 1e9, "GPa")
show("Silicon in-plane Poisson ratio, <110> strip", nu1, "", 2)
show("Silica E", E2 / 1e9, "GPa")
show("Silica Poisson ratio", nu2, "", 2)
show("Silicon thickness", t1 * 1e6, "um")
show("Silica thickness", t2 * 1e6, "um")
show("Blade thickness", h * 1e6, "um")
show("Crack length", L * 1e3, "mm")
show("Silicon bending stiffness B1", B1, "N m")
show("Silica bending stiffness B2", B2, "N m")
show("Series stiffness Bs", Bs, "N m")
show("Blade force per width", force, "N/m")
show("Silicon deflection", share1 * h * 1e6, "um", 3)
show("Silica deflection", (1 - share1) * h * 1e6, "um", 3)
show("Stored energy per width", energy * 1e3, "mJ/m")
show("Root moment per width", moment, "N")
show("G, beam formula", G, "J/m^2")
show("G, beam formula", G * 1e3, "mJ/m^2")
show("G, numerical energy derivative",
     numerical_release_rate(B1, B2, L, h), "J/m^2")
show("Root stress in silicon", 6 * moment / t1**2 / 1e6, "MPa", 3)
show("Root stress in silica", 6 * moment / t2**2 / 1e6, "MPa", 3)
show("Sensitivity dlnG/dlnB1", share1, "", 3)
show("Sensitivity dlnG/dlnB2", 1 - share1, "", 3)
percent("G error if both wafers taken as the silicon one", G_equal / G - 1)
percent("G change if silicon is held rigidly flat", G_flat / G - 1)
show("Root shift s, spring estimate", s_root * 1e3, "mm", 3)
for length, ratio, shift in zip(lengths, ratio_2d, shift_2d):
    print(f"2D elasticity, L = {length*1e3:.0f} mm: G/G_beam = {ratio:.4f},"
          f" root shift = {shift*1e3:.3f} mm")
show("2D elasticity G at 20 mm", G_2d[1], "J/m^2")
show("2D exponent of L, 20 to 40 mm", exponent_2d, "")
show("2D silicon share of opening at 40 mm", share_2d, "", 3)
percent("G change, silicon strip along <100>", G_100 / G - 1)
percent("G change, plane-strain moduli", G_wide / G - 1)
percent("G change, L read 0.5 mm short", G_short / G - 1)
show("Viewing wavelength", wavelength * 1e9, "nm")
show("Hidden crack, clamped beams", hidden_beam * 1e3, "mm", 3)
show("Hidden crack, 2D elasticity", hidden_2d * 1e3, "mm", 3)
percent("Beam G from visible length against 2D G", G_read / G_2d[1] - 1)
show("Silicon thermal expansion", alpha1 * 1e6, "ppm/K", 2)
show("Silica thermal expansion", alpha2 * 1e6, "ppm/K", 2)
show("Temperature change after bonding", dT, "K", 3)
show("Thermal mismatch energy", U_thermal * 1e3, "mJ/m^2", 3)
percent("Thermal mismatch energy relative to G", U_thermal / G)
show("Stronger bond, chosen G", G_strong, "J/m^2", 3)
show("Stronger bond, crack length", L_strong * 1e3, "mm", 3)
show("Stronger bond, silicon root stress", 6*M_strong/t1**2/1e6, "MPa", 3)
show("Stronger bond, silica root stress", 6*M_strong/t2**2/1e6, "MPa", 3)
print("every check passed")
```

It prints:

```
Silicon c11: 165.7 GPa
Silicon c12: 63.9 GPa
Silicon c44: 79.6 GPa
Silicon E along <110>: 169.1 GPa
Silicon E along <100>: 130.1 GPa
Silicon in-plane Poisson ratio, <110> strip: 0.062
Silica E: 72 GPa
Silica Poisson ratio: 0.17
Silicon thickness: 525 um
Silica thickness: 500 um
Blade thickness: 100 um
Crack length: 20 mm
Silicon bending stiffness B1: 2.039 N m
Silica bending stiffness B2: 0.75 N m
Series stiffness Bs: 0.5483 N m
Blade force per width: 20.56 N/m
Silicon deflection: 26.9 um
Silica deflection: 73.1 um
Stored energy per width: 1.028 mJ/m
Root moment per width: 0.4112 N
G, beam formula: 0.1542 J/m^2
G, beam formula: 154.2 mJ/m^2
G, numerical energy derivative: 0.1542 J/m^2
Root stress in silicon: 8.95 MPa
Root stress in silica: 9.87 MPa
Sensitivity dlnG/dlnB1: 0.269
Sensitivity dlnG/dlnB2: 0.731
G error if both wafers taken as the silicon one: +85.9 %
G change if silicon is held rigidly flat: +36.8 %
Root shift s, spring estimate: 0.331 mm
2D elasticity, L = 10 mm: G/G_beam = 0.8875, root shift = 0.303 mm
2D elasticity, L = 20 mm: G/G_beam = 0.9414, root shift = 0.304 mm
2D elasticity, L = 40 mm: G/G_beam = 0.9701, root shift = 0.305 mm
2D elasticity G at 20 mm: 0.1452 J/m^2
2D exponent of L, 20 to 40 mm: -3.957
2D silicon share of opening at 40 mm: 0.271
G change, silicon strip along <100>: -7.5 %
G change, plane-strain moduli: +2.3 %
G change, L read 0.5 mm short: +10.7 %
Viewing wavelength: 550 nm
Hidden crack, clamped beams: 0.609 mm
Hidden crack, 2D elasticity: 0.34 mm
Beam G from visible length against 2D G: +13.8 %
Silicon thermal expansion: 2.6 ppm/K
Silica thermal expansion: 0.5 ppm/K
Temperature change after bonding: 10 K
Thermal mismatch energy: 3.71 mJ/m^2
Thermal mismatch energy relative to G: +2.4 %
Stronger bond, chosen G: 2 J/m^2
Stronger bond, crack length: 10.5 mm
Stronger bond, silicon root stress: 32.2 MPa
Stronger bond, silica root stress: 35.5 MPa
every check passed
```
